# Exact event times for time-dependent rates: inversion and thinning: test program

```python
"""Exact sampling of event times for time-dependent rates on a temperature ramp.

Result under test: an event with total hazard K(t) has survival exp(-H(t)),
H = integral of K. Both inversion of H and thinning of a faster Poisson process
sample this law. For T = T0 + beta*t and k_i = nu_i*exp(-theta_i/T),
    H = [G(T) - G(T0)]/beta,   G(T) = sum_i nu_i*T*E2(theta_i/T),
with theta_i = barrier_i/kB and E2 the exponential integral of order two.
Channels: 0 is A->B, 1 is A->C, 2 is B->C. Units: eV, K, s.
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad, solve_ivp
from scipy.special import expn, lambertw

KB = constants.k / constants.e
NU = np.array([1e13, 1e15, 1e13])
BARRIER = np.array([1.00, 1.15, 1.05])
THETA = BARRIER / KB
T0, BETA = 300.0, 1.0
FROM_A, FROM_B = (0, 1), (2,)
rng = np.random.default_rng(20241)


def show(label, value, fmt, unit=""):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


def rate(T, channel):
    return NU[channel] * np.exp(-THETA[channel] / T)


def total_rate(T, channels):
    return sum(rate(T, c) for c in channels)


def ramp_integral(T, channels):
    return sum(NU[c] * T * expn(2, THETA[c] / T) for c in channels)


def invert(T_now, hazard, channels):
    """Temperature at which the hazard gathered since T_now equals 'hazard'."""
    target = ramp_integral(T_now, channels) + BETA * hazard
    T_hot = 1000.0
    while ramp_integral(T_hot, channels) < np.max(target):
        T_hot *= 2.0
    u = np.full(np.shape(target), 1.0 / T_hot)
    history = [1.0 / u]
    for _ in range(60):
        T = 1.0 / u
        G = ramp_integral(T, channels)
        step = np.log(G / target) * G / (T**2 * total_rate(T, channels))
        # Monotone approach from the hot side, up to rounding
        assert np.all(step > -1e-12 * u)
        u = u + step
        history.append(1.0 / u)
        if np.max(np.abs(step) / u) < 1e-13:
            return 1.0 / u, history
    raise RuntimeError("Newton iteration did not converge")


def thin(n, T_start, width, direction=1, limit=2000.0, valid_bound=True):
    """First accepted event from state A; uses only rates, never H or G."""
    T = np.full(n, T_start)
    window = np.zeros(n, dtype=int)
    channel = np.full(n, -1)
    candidates = np.zeros(n, dtype=int)
    draws = np.zeros(n, dtype=int)
    active = np.arange(n)
    while active.size:
        begin = T_start + direction * width * window[active]
        end = T_start + direction * width * (window[active] + 1)
        bound = total_rate(np.maximum(begin, end) if valid_bound else begin, FROM_A)
        T_try = T[active] + direction * BETA * rng.exponential(size=active.size) / bound
        draws[active] += 1
        crossed = direction * (T_try - end) >= 0
        T[active] = np.where(crossed, end, T_try)
        window[active[crossed]] += 1
        inside = active[~crossed]
        candidates[inside] += 1
        mark = rng.random(inside.size) * bound[~crossed]
        k_first = rate(T[inside], 0)
        k_all = k_first + rate(T[inside], 1)
        channel[inside] = np.where(mark < k_first, 0, np.where(mark < k_all, 1, -1))
        unfinished = (channel[active] < 0) & (direction * (limit - T[active]) > 0)
        active = active[unfinished]
    return T, channel, candidates, draws


def check_mean(sample, expected):
    sample = np.asarray(sample, dtype=float)
    error = sample.std() / np.sqrt(sample.size)
    assert abs(sample.mean() - expected) < 4.5 * error, (sample.mean(), expected, error)


def ks_distance(sample, nodes, cdf):
    F = np.interp(np.sort(sample), nodes, cdf)
    i = np.arange(1, sample.size + 1)
    return max(np.max(i / sample.size - F), np.max(F - (i - 1) / sample.size))


def ks_limit(n):
    return 2.2 / np.sqrt(n)   # exceeded by chance about once in 8000 tests


# Survival from the definition of a hazard: product of small-step probabilities
def survival_by_steps(steps, T_end=450.0):
    nodes = np.linspace(T0, T_end, steps + 1)
    middle = 0.5 * (nodes[1:] + nodes[:-1])
    dt = (nodes[1] - nodes[0]) / BETA
    stay = 1.0 - total_rate(middle, FROM_A) * dt
    return nodes, middle, dt, np.concatenate(([1.0], np.cumprod(stay)))


def exact_survival(T):
    return np.exp(-(ramp_integral(T, FROM_A) - ramp_integral(T0, FROM_A)) / BETA)


coarse_nodes, _, _, coarse = survival_by_steps(150000)
nodes, middle, dt, product = survival_by_steps(300000)
error_coarse = np.max(np.abs(coarse - exact_survival(coarse_nodes)))
error_fine = np.max(np.abs(product - exact_survival(nodes)))
assert error_fine < 2e-5 and abs(error_coarse / error_fine - 2.0) < 0.1
cdf = 1.0 - product
S_mid = 0.5 * (product[1:] + product[:-1])

# Inversion against direct quadrature of the rate over time
for h in (0.01, 0.5, -np.log(0.2), 5.0):
    T_root = invert(T0, np.array([h]), FROM_A)[0][0]
    direct = quad(lambda t: total_rate(T0 + BETA * t, FROM_A), 0,
                  (T_root - T0) / BETA, epsabs=0, epsrel=1e-11, limit=200)[0]
    assert abs(direct / h - 1) < 1e-9

show("Boltzmann constant", KB, ".6e", "eV/K")
for c, name in enumerate(("A->B", "A->C", "B->C")):
    print(f"{name}: nu {NU[c]:.0e} 1/s, barrier {BARRIER[c]:.2f} eV, theta {THETA[c]:.1f} K")
show("Start temperature", T0, ".0f", "K")
show("Heating rate", BETA, ".0f", "K/s")
K0 = total_rate(T0, FROM_A)
show("Total rate from A at start", K0, ".4e", "1/s")
show("G at start, divided by beta", ramp_integral(T0, FROM_A) / BETA, ".4e")

u_example = 0.2
h_example = -np.log(u_example)
root, history = invert(T0, np.array([h_example]), FROM_A)
show("Example U", u_example, ".1f")
show("Example target hazard", h_example, ".6f")
for i, value in enumerate(history[:6]):
    show(f"Newton iterate {i}", value[0], ".6f", "K")
show("Example event temperature", root[0], ".4f", "K")
show("Example event time", (root[0] - T0) / BETA, ".4f", "s")
show("Example share of A->C at event",
     rate(root[0], 1) / total_rate(root[0], FROM_A), ".4f")

# Both samplers against the small-step survival
n_inv, n_thin = 200000, 100000
T_inv = invert(T0, rng.exponential(size=n_inv), FROM_A)[0]
choice = rng.random(n_inv) * total_rate(T_inv, FROM_A)
channel_inv = np.where(choice < rate(T_inv, 0), 0, 1)
D_inv = ks_distance(T_inv, nodes, cdf)
assert D_inv < ks_limit(n_inv)
mean_time = np.sum(S_mid) * dt
check_mean((T_inv - T0) / BETA, mean_time)
median_T = invert(T0, np.array([np.log(2)]), FROM_A)[0][0]
assert abs(np.interp(0.5, cdf[nodes < 400], nodes[nodes < 400]) - median_T) < 1e-3
show("Median event time", (median_T - T0) / BETA, ".3f", "s")
show("Mean event time", mean_time, ".3f", "s")
show("Sampled mean time, inversion", np.mean(T_inv - T0) / BETA, ".3f", "s")
frozen_median = np.log(2) / K0
assert frozen_median > 10 * (median_T - T0) / BETA
show("Median time, clock frozen at start rate", frozen_median, ".1f", "s")
show("Inversion samples", n_inv, "d")
show("KS distance, inversion", D_inv, ".5f")
show("KS limit, inversion", ks_limit(n_inv), ".5f")

share_C = np.sum(rate(middle, 1) * S_mid) * dt
early = middle < 350.0
early_C = np.sum((rate(middle, 1) * S_mid)[early]) * dt


def expected_cost(width):
    index = np.floor((middle - T0) / width)
    bound = total_rate(T0 + width * (index + 1), FROM_A)
    edges = np.arange(T0 + width, 450.0, width)
    mean_candidates = np.sum(bound * S_mid) * dt
    return mean_candidates, mean_candidates + np.sum(np.interp(edges, nodes, product))


check_mean(channel_inv == 1, share_C)
check_mean((channel_inv == 1) & (T_inv < 350.0), early_C)
show("Thinning samples per width", n_thin, "d")
for width in (1.0, 5.0, 20.0):
    T_th, channel_th, candidates, draws = thin(n_thin, T0, width)
    D_th = ks_distance(T_th, nodes, cdf)
    assert D_th < ks_limit(n_thin)
    check_mean(channel_th == 1, share_C)
    check_mean((channel_th == 1) & (T_th < 350.0), early_C)
    mean_candidates, mean_draws = expected_cost(width)
    check_mean(candidates, mean_candidates)
    check_mean(draws, mean_draws)
    print(f"Window {width:.0f} K: candidates {mean_candidates:.3f}, "
          f"draws {mean_draws:.3f}, sampled draws {draws.mean():.3f}, KS {D_th:.5f}")
show("KS limit, thinning", ks_limit(n_thin), ".5f")
show("Candidates, one bound up to 450 K", expected_cost(150.0)[0], ".0f")
show("Share of A->C, exact", share_C, ".4f")
show("Share of A->C, inversion", np.mean(channel_inv == 1), ".4f")
show("Share of A->C, thinning 20 K", np.mean(channel_th == 1), ".4f")
wrong_share = rate(T0, 1) / K0
assert abs(wrong_share - share_C) > 0.05
show("Share of A->C from start rates", wrong_share, ".4f")

# A bound taken at the cold edge is invalid: the sampled total hazard is
# min(K, bound), and the channel split is wrong too, favouring channel 0
T_bad = thin(n_thin, T0, 20.0, valid_bound=False)[0]
cold_edge = T0 + 20.0 * np.floor((middle - T0) / 20.0)
capped = np.minimum(total_rate(middle, FROM_A), total_rate(cold_edge, FROM_A))
cdf_bad = np.concatenate(([0.0], 1.0 - np.exp(-np.cumsum(capped) * dt)))
D_bad = ks_distance(T_bad, nodes, cdf)
assert D_bad > 10 * ks_limit(n_thin)
assert ks_distance(T_bad, nodes, cdf_bad) < ks_limit(n_thin)
show("KS distance, invalid 20 K bound", D_bad, ".4f")
show("Median time, invalid 20 K bound", (np.median(T_bad) - T0) / BETA, ".2f", "s")

# Successive events against the master equation
T_check = 365.0
in_B = channel_inv == 0
T_second = np.full(n_inv, np.inf)
T_second[in_B] = invert(T_inv[in_B], rng.exponential(size=in_B.sum()), FROM_B)[0]


def master(T, p):
    to_B, to_C, B_to_C = (rate(T, c) for c in range(3))
    return np.array([-(to_B + to_C) * p[0], to_B * p[0] - B_to_C * p[1],
                     to_C * p[0] + B_to_C * p[1]]) / BETA


solution = solve_ivp(master, (T0, T_check), [1.0, 0.0, 0.0], rtol=1e-9, atol=1e-12)
assert solution.success
is_A = T_inv > T_check
is_B = in_B & (T_inv <= T_check) & (T_second > T_check)
for name, flag, p in zip("ABC", (is_A, is_B, ~(is_A | is_B)), solution.y[:, -1]):
    check_mean(flag, p)
    print(f"Population {name} at {T_check:.0f} K: master {p:.4f}, sampled {flag.mean():.4f}")

# Peak of the event density for channel A->B alone, at two heating rates
for beta in (1.0, 10.0):
    x = 2 * lambertw(0.5 * np.sqrt(NU[0] * THETA[0] / beta)).real
    T_peak = THETA[0] / x
    k = rate(middle, 0)
    dT = nodes[1] - nodes[0]
    H_mid = (np.cumsum(k) - 0.5 * k) * dT / beta
    assert abs(middle[np.argmax(k * np.exp(-H_mid))] - T_peak) < 2 * dT
    H_peak = x * np.exp(x) * expn(2, x) - ramp_integral(T0, (0,)) / beta
    assert abs(np.interp(T_peak, middle, H_mid) - H_peak) < 1e-5
    print(f"A->B alone, {beta:.0f} K/s: peak {T_peak:.3f} K, x {x:.3f}, H at peak {H_peak:.4f}")

# Cooling: finite total hazard; below 100 K what is left is negligible
T_cool = 350.0
assert ramp_integral(100.0, FROM_A) / BETA < 1e-30
H_total = ramp_integral(T_cool, FROM_A) / BETA
T_end, channel_cool, _, _ = thin(n_thin, T_cool, 5.0, direction=-1, limit=100.0)
never = channel_cool < 0
check_mean(never, np.exp(-H_total))
left_340 = np.exp(-(ramp_integral(T_cool, FROM_A) - ramp_integral(340.0, FROM_A)) / BETA)
check_mean(never | (T_end < 340.0), left_340)
show("Cooling from 350 K, total hazard", H_total, ".4f")
show("Cooling, never reacts, exact", np.exp(-H_total), ".4f")
show("Cooling, never reacts, thinning", never.mean(), ".4f")

print("checks complete")
```

Printed output:

```
Boltzmann constant: 8.617333e-05 eV/K
A->B: nu 1e+13 1/s, barrier 1.00 eV, theta 11604.5 K
A->C: nu 1e+15 1/s, barrier 1.15 eV, theta 13345.2 K
B->C: nu 1e+13 1/s, barrier 1.05 eV, theta 12184.7 K
Start temperature: 300 K
Heating rate: 1 K/s
Total rate from A at start: 2.0672e-04 1/s
G at start, divided by beta: 1.4819e-03
Example U: 0.2
Example target hazard: 1.609438
Newton iterate 0: 1000.000000 K
Newton iterate 1: 377.232892 K
Newton iterate 2: 359.050427 K
Newton iterate 3: 358.960174 K
Newton iterate 4: 358.960172 K
Newton iterate 5: 358.960172 K
Example event temperature: 358.9602 K
Example event time: 58.9602 s
Example share of A->C at event: 0.4393
Median event time: 50.800 s
Mean event time: 49.233 s
Sampled mean time, inversion: 49.215 s
Median time, clock frozen at start rate: 3353.1 s
Inversion samples: 200000
KS distance, inversion: 0.00159
KS limit, inversion: 0.00492
Thinning samples per width: 100000
Window 1 K: candidates 1.052, draws 49.786, sampled draws 49.849, KS 0.00373
Window 5 K: candidates 1.299, draws 10.646, sampled draws 10.646, KS 0.00135
Window 20 K: candidates 3.073, draws 5.029, sampled draws 5.041, KS 0.00280
KS limit, thinning: 0.00696
Candidates, one bound up to 450 K: 9609
Share of A->C, exact: 0.4057
Share of A->C, inversion: 0.4097
Share of A->C, thinning 20 K: 0.4052
Share of A->C from start rates: 0.2320
KS distance, invalid 20 K bound: 0.4194
Median time, invalid 20 K bound: 60.89 s
Population A at 365 K: master 0.0531, sampled 0.0526
Population B at 365 K: master 0.4475, sampled 0.4441
Population C at 365 K: master 0.4995, sampled 0.5033
A->B alone, 1 K/s: peak 358.827 K, x 32.340, H at peak 0.9421
A->B alone, 10 K/s: peak 384.560 K, x 30.176, H at peak 0.9394
Cooling from 350 K, total hazard: 0.6384
Cooling, never reacts, exact: 0.5281
Cooling, never reacts, thinning: 0.5306
checks complete
```
